# Hyperfine Attenuation of Nuclear Orientation in One-Electron Recoil Ions: test program

```python
# Recoil in vacuum of a one-electron (1s) ion: attenuation of nuclear orientation.
# Result under test, for nuclear spin I, g-factor g, nuclear charge Z, tensor rank k:
#   G_k(t) = 1 - b_k (1 - cos(omega t)),  b_k = k(k+1)/(2I+1)^2
#   omega  = (2/3) g alpha^2 (m_e/m_p) Z^3 (2I+1) R   (Hartree atomic units)
#   R = 1/(gamma (2 gamma - 1)),  gamma = sqrt(1 - (Z alpha)^2)
# The time average 1 - b_k is the hard core. The electron spin starts unpolarized.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import expm
from scipy.special import gamma as gamma_function, eval_legendre

ALPHA = const.physical_constants["fine-structure constant"][0]
MASS_RATIO = const.physical_constants["electron-proton mass ratio"][0]
TIME_AU = const.physical_constants["atomic unit of time"][0]
PROTON_G = const.physical_constants["proton g factor"][0]
MU_N = MASS_RATIO / 2
C = 1 / ALPHA
PS = 1e-12 / TIME_AU            # one picosecond in atomic units of time

SIGMA = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
DIRAC_ALPHA = np.array([np.kron(SIGMA[0], s) for s in SIGMA])
DIRAC_BETA = np.diag([1, 1, -1, -1]).astype(complex)


# ---------- derived formulas ----------
def dirac_gamma(Z):
    return np.sqrt(1 - (Z * ALPHA) ** 2)


def relativistic_factor(Z):
    gam = dirac_gamma(Z)
    return 1 / (gam * (2 * gam - 1))


def omega_nonrel(Z, g, I):
    return 2 / 3 * g * ALPHA**2 * MASS_RATIO * Z**3 * (2 * I + 1)


def depth(k, I):
    return k * (k + 1) / (2 * I + 1) ** 2


def attenuation(k, I, phase):
    return 1 - depth(k, I) * (1 - np.cos(phase))


def mean_attenuation(k, I, omega_tau):
    return 1 - depth(k, I) * omega_tau**2 / (1 + omega_tau**2)


# ---------- independent numerical tools ----------
def spin_matrices(I):
    m = I - np.arange(int(round(2 * I)) + 1)
    plus = np.diag(np.sqrt(I * (I + 1) - m[1:] * (m[1:] + 1)), 1).astype(complex)
    minus = plus.conj().T
    return np.array([(plus + minus) / 2, (plus - minus) / 2j, np.diag(m)])


def tensor_operator(I, k, q):
    """Spherical tensor of rank k, component q >= 0, with unit Frobenius norm."""
    spin = spin_matrices(I)
    plus, minus = spin[0] + 1j * spin[1], spin[0] - 1j * spin[1]
    T = np.linalg.matrix_power(plus, k)
    for _ in range(k - q):
        T = minus @ T - T @ minus
    return T / np.linalg.norm(T)


def coupled_hamiltonian(I, A):
    return A * sum(np.kron(n, s / 2) for n, s in zip(spin_matrices(I), SIGMA))


def propagator(H, t):
    energy, vec = np.linalg.eigh(H)
    return (vec * np.exp(-1j * energy * t)) @ vec.conj().T


def trace_electron(M):
    n = M.shape[0] // 2
    return np.einsum("aebe->ab", M.reshape(n, 2, n, 2))


def spinor_1s(points, Z):
    """Dirac 1s four-spinors; the last axis labels spin up and spin down."""
    r = np.linalg.norm(points, axis=-1)
    gam = dirac_gamma(Z)
    ratio = Z * ALPHA / (1 + gam)
    norm = np.sqrt((2 * Z) ** (2 * gam + 1)
                   / ((1 + ratio**2) * gamma_function(2 * gam + 1)))
    radial = norm * r ** (gam - 1) * np.exp(-Z * r) / np.sqrt(4 * np.pi)
    lower = 1j * ratio * np.einsum("...i,iab->...ab", points / r[..., None], SIGMA)
    upper = np.broadcast_to(np.eye(2), lower.shape)
    return radial[..., None, None] * np.concatenate([upper, lower], axis=-2)


def hyperfine_matrices(Z):
    """Spin matrices of (r x Dirac alpha)/r^3 in 1s by 3D quadrature, and overlap."""
    step = 0.05
    r = np.exp(np.arange(-30, 4, step)) / Z
    x, wx = np.polynomial.legendre.leggauss(5)
    phi = np.arange(8) * np.pi / 4
    cos_t, ph = np.meshgrid(x, phi, indexing="ij")
    sin_t = np.sqrt(1 - cos_t**2)
    unit = np.stack([sin_t * np.cos(ph), sin_t * np.sin(ph), cos_t], -1).reshape(-1, 3)
    w_angle = np.repeat(wx, 8) * np.pi / 4
    points = r[:, None, None] * unit[None]
    weight = step * r[:, None] ** 3 * w_angle[None]
    psi = spinor_1s(points, Z)
    overlap = np.einsum("ra,rasm,rasn->mn", weight, psi.conj(), psi)
    result = []
    for i in range(3):
        j, k = (i + 1) % 3, (i + 2) % 3
        op = (points[..., j, None, None] * DIRAC_ALPHA[k]
              - points[..., k, None, None] * DIRAC_ALPHA[j]) / r[:, None, None, None] ** 3
        op_psi = op @ psi
        result.append(np.einsum("ra,rasm,rasn->mn", weight, psi.conj(), op_psi))
    return np.array(result), overlap


# ---------- test: the spinor solves the Dirac equation with E = gamma c^2 ----------
for Z in (1, 12, 40):
    point = np.array([0.3, 0.5, 0.4]) / Z
    h = 1e-3 / Z
    psi = spinor_1s(point, Z)
    H_psi = C**2 * DIRAC_BETA @ psi - Z / np.linalg.norm(point) * psi
    for i in range(3):
        e = np.eye(3)[i] * h
        slope = (8 * (spinor_1s(point + e, Z) - spinor_1s(point - e, Z))
                 - spinor_1s(point + 2 * e, Z) + spinor_1s(point - 2 * e, Z)) / (12 * h)
        H_psi = H_psi - 1j * C * DIRAC_ALPHA[i] @ slope
    residual = np.abs(H_psi - dirac_gamma(Z) * C**2 * psi).max()
    assert residual < 1e-6 * Z**2 * np.abs(psi).max()

# ---------- test: hyperfine splitting from 3D integration and diagonalization ----------
for Z in (1, 5, 12, 40):
    M, overlap = hyperfine_matrices(Z)
    assert np.allclose(overlap, np.eye(2), atol=1e-9)
    strength = M[2, 0, 0].real
    assert np.allclose(M, strength * SIGMA, atol=1e-9 * strength)
    for I, g in ((0.5, 1.0), (2, 0.5), (3.5, 1.2)):
        H = ALPHA * g * MU_N * sum(np.kron(n, m) for n, m in zip(spin_matrices(I), M))
        levels = np.linalg.eigvalsh(H)
        splitting = levels[-1] - levels[0]
        predicted = omega_nonrel(Z, g, I) * relativistic_factor(Z)
        assert abs(splitting / predicted - 1) < 1e-8
    if Z == 5:                  # leading relativistic correction (3/2)(Z alpha)^2
        excess = splitting / omega_nonrel(Z, g, I) - 1
        assert abs(excess / (Z * ALPHA) ** 2 - 1.5) < 0.01

# ---------- test: every tensor component, from full quantum evolution ----------
for I in (0.5, 1, 1.5, 2, 3, 4.5):
    H = coupled_hamiltonian(I, 1.0)
    for t in (0.37, 1.9, 7.3):
        U = propagator(H, t)
        for k in range(int(2 * I) + 1):
            for q in range(k + 1):
                T = tensor_operator(I, k, q)
                evolved = trace_electron(U.conj().T @ np.kron(T, np.eye(2)) @ U) / 2
                expected = attenuation(k, I, (I + 0.5) * t) * T
                assert np.abs(evolved - expected).max() < 1e-10

# ---------- test: a polarized electron mixes tensor ranks ----------
T20 = tensor_operator(2, 2, 0)
U = propagator(coupled_hamiltonian(2, 1.0), 0.7)
spin_up = np.kron(np.eye(5), np.diag([1, 0]))
polarized = trace_electron(spin_up @ U.conj().T @ np.kron(T20, np.eye(2)) @ U)
other_ranks = polarized - np.trace(T20.conj().T @ polarized) * T20
rank_one_part = abs(np.trace(tensor_operator(2, 1, 0).conj().T @ polarized))
assert np.linalg.norm(other_ranks) > 0.01 and rank_one_part > 0.01

# ---------- test: hard core and lifetime average from the energy spectrum ----------
energy, vec = np.linalg.eigh(coupled_hamiltonian(2, 1.0))
gaps = energy[:, None] - energy[None, :]
tau_test = 1.3
times = np.linspace(0, 40 * tau_test, 20001)
for k in (1, 2, 3, 4):
    T = vec.conj().T @ np.kron(tensor_operator(2, k, 0), np.eye(2)) @ vec
    weights = np.abs(T) ** 2 / np.sum(np.abs(T) ** 2)
    stationary = weights[np.abs(gaps) < 1e-9].sum()
    assert abs(stationary - (1 - depth(k, 2))) < 1e-10
    signal = sum(w * np.cos(gap * times)
                 for w, gap in zip(weights.ravel(), gaps.ravel()) if w > 1e-16)
    average = simpson(signal * np.exp(-times / tau_test) / tau_test, x=times)
    assert abs(average - mean_attenuation(k, 2, 2.5 * tau_test)) < 1e-8

# ---------- worked example ----------
Z, I, g, tau_ps, beta = 12, 2, 0.5, 2.0, 0.05
w_nr = omega_nonrel(Z, g, I)
R = relativistic_factor(Z)
omega = w_nr * R
A = omega / (I + 0.5)
omega_ps = omega * PS
period = 2 * np.pi / omega_ps
distance = beta / np.sqrt(1 - beta**2) * const.c * period * 1e-12 * 1e6


def photon_distribution(rho, theta):
    """E2 photons from spin 2 to spin 0, both helicities, mean over the sphere 1."""
    rotation = expm(-1j * theta * spin_matrices(2)[1])
    rotated = rotation.conj().T @ rho @ rotation
    return 2.5 * (rotated[1, 1] + rotated[3, 3]).real


rho0 = np.diag([0, 0, 1, 0, 0]).astype(complex)
nodes, node_weights = np.polynomial.legendre.leggauss(8)
initial = np.array([photon_distribution(rho0, np.arccos(x)) for x in nodes])
assert np.allclose(initial, 7.5 * (1 - nodes**2) * nodes**2, atol=1e-12)
a = {k: (2 * k + 1) / 2 * np.sum(node_weights * initial * eval_legendre(k, nodes))
     for k in (0, 2, 4)}
assert np.allclose([a[0], a[2], a[4]], [1, 5 / 7, -12 / 7], atol=1e-12)


def W(theta, G2, G4):
    x = np.cos(theta)
    return 1 + a[2] * G2 * eval_legendre(2, x) + a[4] * G4 * eval_legendre(4, x)


for t_ps in (0.3, 0.5, 1.0, 2.7):
    U = propagator(coupled_hamiltonian(I, A), t_ps * PS)
    rho = trace_electron(U @ np.kron(rho0, np.eye(2) / 2) @ U.conj().T)
    G2, G4 = (attenuation(k, I, omega_ps * t_ps) for k in (2, 4))
    for theta in (0.0, 0.4, np.pi / 4, 1.3):
        assert abs(photon_distribution(rho, theta) - W(theta, G2, G4)) < 1e-9

hydrogen_GHz = omega_nonrel(1, PROTON_G, 0.5) * relativistic_factor(1) \
    / (2 * np.pi * TIME_AU) * 2 * np.pi / (2 * np.pi) * 1e-9
# Rough scale check: the measured ground-state splitting is about 1.4 GHz.
assert abs(hydrogen_GHz / 1.4 - 1) < 0.03

print(f"Nuclear charge Z: {Z}")
print(f"Nuclear spin I: {I}")
print(f"Nuclear g-factor: {g}")
print(f"Mean life tau: {tau_ps} ps")
print(f"Ion speed: {beta} c")
print(f"Fine-structure constant: {ALPHA:.8f}")
print(f"Electron/proton mass ratio: {MASS_RATIO:.7e}")
print(f"Z*alpha: {Z * ALPHA:.5f}")
print(f"gamma: {dirac_gamma(Z):.6f}")
print(f"Relativistic factor R: {R:.5f}")
print(f"Relativistic factor R at Z = 40: {relativistic_factor(40):.4f}")
print(f"Coupling A with R: {A:.4e} hartree")
print(f"omega without R: {w_nr:.4e} atomic units")
print(f"omega with R: {omega:.4e} atomic units")
print(f"omega with R, converted: {omega_ps:.4f} rad/ps")
print(f"Period: {period:.4f} ps")
print(f"Laboratory flight distance per period: {distance:.2f} micrometre")
print(f"omega*tau: {omega_ps * tau_ps:.4f}")
for k in (2, 4):
    print(f"k={k}: depth b = {depth(k, I):.4f}, hard core = {1 - depth(k, I):.4f}")
    print(f"k={k}: minimum of G = {attenuation(k, I, np.pi):.4f}")
    for t_ps in (0.5, 1.0):
        print(f"k={k}: G at {t_ps} ps = {attenuation(k, I, omega_ps * t_ps):.4f}")
    print(f"k={k}: lifetime average = {mean_attenuation(k, I, omega_ps * tau_ps):.4f}")
    print(f"k={k}: initial Legendre coefficient a = {a[k]:.5f}")
angle = np.pi / 4
print(f"W(45 deg) at t=0: {W(angle, 1, 1):.4f}")
half = [attenuation(k, I, np.pi) for k in (2, 4)]
print(f"W(45 deg) at half period: {W(angle, *half):.4f}")
print(f"W(45 deg) hard core: {W(angle, 1 - depth(2, I), 1 - depth(4, I)):.4f}")
life = [mean_attenuation(k, I, omega_ps * tau_ps) for k in (2, 4)]
print(f"W(45 deg) lifetime average: {W(angle, *life):.4f}")
print(f"Hydrogen 1s hyperfine splitting, this theory: {hydrogen_GHz:.4f} GHz")
print("PASS")
```

It prints:

```
Nuclear charge Z: 12
Nuclear spin I: 2
Nuclear g-factor: 0.5
Mean life tau: 2.0 ps
Ion speed: 0.05 c
Fine-structure constant: 0.00729735
Electron/proton mass ratio: 5.4461702e-04
Z*alpha: 0.08757
gamma: 0.996159
Relativistic factor R: 1.01163
Relativistic factor R at Z = 40: 1.1453
Coupling A with R: 3.3798e-05 hartree
omega without R: 8.3525e-05 atomic units
omega with R: 8.4496e-05 atomic units
omega with R, converted: 3.4932 rad/ps
Period: 1.7987 ps
Laboratory flight distance per period: 27.00 micrometre
omega*tau: 6.9864
k=2: depth b = 0.2400, hard core = 0.7600
k=2: minimum of G = 0.5200
k=2: G at 0.5 ps = 0.7180
k=2: G at 1.0 ps = 0.5347
k=2: lifetime average = 0.7648
k=2: initial Legendre coefficient a = 0.71429
k=4: depth b = 0.8000, hard core = 0.2000
k=4: minimum of G = -0.6000
k=4: G at 0.5 ps = 0.0601
k=4: G at 1.0 ps = -0.5511
k=4: lifetime average = 0.2161
k=4: initial Legendre coefficient a = -1.71429
W(45 deg) at t=0: 1.8750
W(45 deg) at half period: 0.6750
W(45 deg) hard core: 1.2750
W(45 deg) lifetime average: 1.2870
Hydrogen 1s hyperfine splitting, this theory: 1.4213 GHz
PASS
```
